# Wavevector-resolved correlation energy of the uniform gas: RPA, ALDA and rALDA: test program

```python
"""Wavevector-resolved correlation energy of the unpolarized uniform gas.
Result under test: the RPA total is too negative, the ALDA total too positive,
and the static nonlocal rALDA kernel is closer than either to PW92.
  eps_c(q) = -1/(pi^2 n) int_0^1 dlam int_0^inf du [chi_lam - chi_0](q, iu)
  chi_lam  = chi_0 / (1 - lam v (1-G) chi_0),  v = 4 pi/q^2,  f_xc = -v G
n: density, rs: Wigner-Seitz radius, kF: Fermi wavevector, x = q/kF,
lam: coupling strength, iu: imaginary frequency, G: local field factor.
Kernels: rpa G=0; alda G=A x^2 (exchange and correlation);
aldax G=x^2/4 (exchange only); ralda G=min(x^2/4, 1).
Atomic units inside; eV and angstrom in the output.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

HARTREE = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] * 1e10
PI = np.pi
KERNELS = ('rpa', 'alda', 'aldax', 'ralda')


def gauss01(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * (nodes + 1), 0.5 * weights


def density(rs):
    return 3 / (4 * PI * np.asarray(rs, dtype=float)**3)


def fermi(rs):
    return (3 * PI**2 * density(rs))**(1 / 3)


def lda(name, n):
    """Energy per electron and second derivative of n*eps from libxc."""
    n = np.atleast_1d(np.asarray(n, dtype=float))
    out = libxc.eval_xc(name, n, spin=0, deriv=2)
    return np.ravel(out[0]), np.ravel(out[2][0])


def lda_xc(n):
    ex, fx = lda('LDA_X', n)
    ec, fc = lda('LDA_C_PW_MOD', n)
    return ex + ec, fx + fc


def lindhard(q, u, kF):
    z, U = q / (2 * kF), u / (q * kF)
    log = np.log1p(4 * z / (U**2 + (1 - z)**2))
    angle = np.arctan((1 + z) / U) + np.arctan((1 - z) / U)
    return -kF / (2 * PI**2) * (1 + (1 + U**2 - z**2) / (4 * z) * log
                                - U * angle)


def frequency_grid(q, kF, count):
    t, w = gauss01(count)
    y = t / (1 - t)
    scale = (q * kF + q**2 / 2)[:, None]
    return scale * y**2, scale * 2 * y * w / (1 - t)**2


def local_field(x, rs_scaled, kernel):
    """G on the grid (wavevector, coupling)."""
    x2 = x[:, None]**2
    one = np.ones_like(rs_scaled)[None, :]
    if kernel == 'rpa':
        return 0 * x2 * one
    if kernel == 'aldax':
        return x2 / 4 * one
    if kernel == 'ralda':
        return np.minimum(x2 / 4, 1) * one
    f = lda_xc(density(rs_scaled))[1]
    return x2 * (-f * fermi(rs_scaled)**2 / (4 * PI))[None, :]


def profile(x, rs, kernel, lam_max=1.0, n_u=80, n_lam=32):
    """eps_c(q) in hartree*bohr at q = x kF."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    kF = fermi(rs)
    q = x * kF
    u, wu = frequency_grid(q, kF, n_u)
    chi0 = lindhard(q[:, None], u, kF)[:, :, None]
    t, w = gauss01(n_lam)
    lam, wlam = lam_max * t**3, lam_max * 3 * t**2 * w
    interaction = (lam * 4 * PI / q[:, None]**2
                   * (1 - local_field(x, lam * rs, kernel)))[:, None, :]
    denominator = 1 - interaction * chi0
    assert denominator.min() > 0, "response is unstable"
    change = interaction * chi0**2 / denominator
    return -np.einsum('qul,qu,l->q', change, wu, wlam) / (PI**2 * density(rs))


def bands(rs, kernel, lam_max=1.0, n_q=20, n_u=80, n_lam=32):
    """Energies from q in (0,kF), (kF,2kF), (2kF,infinity), in hartree."""
    t, w = gauss01(n_q)
    x = np.concatenate([t, 1 + t, 2 / t])
    wx = np.concatenate([w, w, 2 * w / t**2])
    values = profile(x, rs, kernel, lam_max, n_u, n_lam)
    return fermi(rs) * (values * wx).reshape(3, n_q).sum(axis=1)


rs_main = 2.0 / BOHR
n0, kF0 = float(density(rs_main)), float(fermi(rs_main))
omega_p = np.sqrt(4 * PI * n0)

# Lindhard function against the sum over occupied states
kt, kw = gauss01(120)
k = kF0 * kt[:, None]
cosine = 2 * kt[None, :] - 1
for xq, u in ((0.7, 0.3), (2.5, 0.2)):
    gap = (xq * kF0)**2 / 2 + k * xq * kF0 * cosine
    weight = kF0 * kw[:, None] * 2 * kw[None, :] * k**2 * 2 * PI / (2 * PI)**3
    direct = -4 * np.sum(weight * gap / (u**2 + gap**2))
    assert abs(direct / lindhard(xq * kF0, u, kF0) - 1) < 1e-6

# Fluctuation-dissipation: free structure factor from sphere overlap
for xq in (0.5, 1.3):
    qa = np.array([xq * kF0])
    u, wu = frequency_grid(qa, kF0, 120)
    s_response = -np.sum(wu * lindhard(qa[:, None], u, kF0)) / (PI * n0)
    overlap = 2 * quad(lambda z: PI * (1 - z**2), xq / 2, 1)[0] / (4 * PI / 3)
    assert abs(s_response - (1 - overlap)) < 1e-4

# Coupling integration against the closed RPA logarithm
q1 = kF0


def rpa_log(u):
    a = 4 * PI / q1**2 * lindhard(q1, u, kF0)
    return np.log1p(-a) + a


closed = (quad(rpa_log, 1e-10, 1, epsabs=1e-11)[0]
          + quad(rpa_log, 1, 200, epsabs=1e-11, limit=200)[0])
closed *= q1**2 / (4 * PI**3 * n0)
assert abs(closed / profile(1.0, rs_main, 'rpa')[0] - 1) < 1e-4

# Exchange kernel, and scaled kernel from the scaled energy density
assert abs(lda('LDA_X', n0)[1][0] / (-PI / kF0**2) - 1) < 1e-6
lam_test, h = 0.6, 0.01 * n0


def scaled_energy_density(n):
    return n * lam_test**2 * lda_xc(n / lam_test**3)[0][0]


second = (scaled_energy_density(n0 + h) - 2 * scaled_energy_density(n0)
          + scaled_energy_density(n0 - h)) / h**2
assert abs(second / (lda_xc(n0 / lam_test**3)[1][0] / lam_test) - 1) < 1e-3

# Energy at half coupling equals the scaled energy of a denser gas
for kernel in KERNELS:
    half = bands(rs_main, kernel, lam_max=0.5).sum()
    assert abs(half - 0.25 * bands(0.5 * rs_main, kernel).sum()) < 1e-5

# Small-q limit shared by all kernels: plasmon minus free structure factor
x_small = 0.02
linear = -3 * x_small / (4 * PI)
plasmon_ratio = -4 * kF0 * x_small * kF0 / (3 * omega_p)
for kernel in KERNELS:
    ratio = profile(x_small, rs_main, kernel)[0] / linear - 1
    assert abs(ratio - plasmon_ratio) < 0.002

# Large-q limits of RPA and of both local kernels
x_big = 60.0
q_big = x_big * kF0
rpa_tail = profile(x_big, rs_main, 'rpa')[0] * q_big**4 / (4 * n0)
assert abs(rpa_tail + 1) < 0.01
aldax_tail = profile(x_big, rs_main, 'aldax')[0] * q_big**2 * kF0**2 / n0
assert abs(aldax_tail - 1) < 0.01


def curvature(lam):
    r = lam * rs_main
    return float(-lda_xc(density(r))[1][0] * fermi(r)**2 / (4 * PI))


moment = quad(lambda lam: lam * curvature(lam), 1e-6, 1)[0]
alda_tail = (profile(x_big, rs_main, 'alda')[0] * q_big**2 * kF0**2
             / (8 * n0 * moment))
assert abs(alda_tail - 1) < 0.01

# Cusp of the pair function from the repulsive Coulomb wave, and its tail
lam_c, k_rel, step = 0.7, 0.4, 1e-3


def pair_function(r):
    return float((mp.coulombf(0, lam_c / (2 * k_rel), k_rel * r) / r)**2)


slope = (pair_function(2 * step) - pair_function(step)) / step
assert abs(slope / pair_function(step) / lam_c - 1) < 0.01
q_ft = 40.0
radial = quad(lambda r: r * np.exp(-r) * (1 + (lam_c + 1) * r), 0, 40,
              weight='sin', wvar=q_ft, limit=400)[0]
assert abs(4 * PI / q_ft * radial * q_ft**4 / (-8 * PI * lam_c) - 1) < 0.02

# Ordering of the profiles at every sampled wavevector
x_show = np.array([0.25, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 4.0])
curves = {kernel: profile(x_show, rs_main, kernel) for kernel in KERNELS}
assert np.all(curves['rpa'] < curves['ralda'])
assert np.all(curves['ralda'] < curves['alda'])
assert np.all(curves['aldax'] < curves['alda'])

# Grid convergence
main = {kernel: bands(rs_main, kernel) for kernel in KERNELS}
for kernel in KERNELS:
    fine = bands(rs_main, kernel, n_q=32, n_u=130, n_lam=44)
    assert np.max(np.abs(fine - main[kernel])) < 2e-5

# Totals and their errors
rows = []
for rs_angstrom in (0.5, 1.0, 2.0, 3.0):
    rs = rs_angstrom / BOHR
    reference = lda('LDA_C_PW_MOD', density(rs))[0][0]
    total = {kernel: bands(rs, kernel).sum() for kernel in KERNELS}
    fit = lda('LDA_C_PW_RPA', density(rs))[0][0]
    assert abs(total['rpa'] - fit) < 5e-4
    error = {kernel: total[kernel] - reference for kernel in KERNELS}
    assert error['rpa'] < 0 < error['alda']
    assert abs(error['ralda']) < 0.5 * min(-error['rpa'], error['alda'])
    rows.append((rs_angstrom, reference, total, error))

crossing = brentq(lambda x: profile(x, rs_main, 'alda')[0], 1.2, 2.1)
assert crossing < 2

print(f"Main example: r_s = {rs_main * BOHR:.3f} angstrom")
print(f"r_s in atomic units = {rs_main:.4f} bohr")
print(f"density = {n0 / BOHR**3:.6f} angstrom^-3")
print(f"Fermi wavevector kF = {kF0 / BOHR:.4f} angstrom^-1")
print(f"plasmon energy = {omega_p * HARTREE:.3f} eV")
print(f"ALDA coefficient A at full coupling = {curvature(1.0):.4f}")
print(f"ALDA profile changes sign at q/kF = {crossing:.4f}")
print(f"RPA tail: eps_c(q) q^4/(4n) at q/kF={x_big:.0f}: {rpa_tail:.4f}")
print(f"ALDAx tail: eps_c(q) q^2 kF^2/n, same q: {aldax_tail:.4f}")
print(f"ALDA tail: computed/predicted, same q: {alda_tail:.4f}")
print("Profile eps_c(q) in eV angstrom")
print("  q/kF       RPA      ALDA     ALDAx     rALDA")
for i, x in enumerate(x_show):
    line = ' '.join(f"{curves[kernel][i] * HARTREE * BOHR + 0.0:9.5f}"
                    for kernel in KERNELS)
    print(f"{x:6.2f} {line}")
print("Energy per electron by wavevector band, in eV")
print("  kernel   0 to kF  kF to 2kF  above 2kF    total")
for kernel, label in zip(KERNELS, ('RPA', 'ALDA', 'ALDAx', 'rALDA')):
    b = main[kernel] * HARTREE + 0.0
    print(f"  {label:6s} {b[0]:9.4f} {b[1]:9.4f} {b[2]:9.4f} {b.sum():9.4f}")
d = (main['rpa'] - main['ralda']) * HARTREE
print(f"  RPA minus rALDA {d[0]:.4f} {d[1]:.4f} {d[2]:.4f} {d.sum():.4f}")
tail_limit = -2 * n0 / (3 * (2 * kF0)**3) * HARTREE
print(f"Integral of -2n/q^4 above 2kF = {tail_limit:.4f} eV")
print("Total correlation energy per electron, in eV")
print("  r_s/angstrom    PW92      RPA     ALDA    ALDAx    rALDA")
for r, reference, total, error in rows:
    line = ' '.join(f"{total[kernel] * HARTREE:8.4f}" for kernel in KERNELS)
    print(f"  {r:6.1f}      {reference * HARTREE:8.4f} {line}")
print("Error against PW92, in eV")
print("  r_s/angstrom     RPA     ALDA    ALDAx    rALDA")
for r, reference, total, error in rows:
    line = ' '.join(f"{error[kernel] * HARTREE:8.4f}" for kernel in KERNELS)
    print(f"  {r:6.1f}      {line}")
print("OK")
```

Running it gives:

```
Main example: r_s = 2.000 angstrom
r_s in atomic units = 3.7795 bohr
density = 0.029842 angstrom^-3
Fermi wavevector kF = 0.9596 angstrom^-1
plasmon energy = 6.415 eV
ALDA coefficient A at full coupling = 0.2792
ALDA profile changes sign at q/kF = 1.9210
RPA tail: eps_c(q) q^4/(4n) at q/kF=60: -1.0001
ALDAx tail: eps_c(q) q^2 kF^2/n, same q: 0.9991
ALDA tail: computed/predicted, same q: 0.9992
Profile eps_c(q) in eV angstrom
  q/kF       RPA      ALDA     ALDAx     rALDA
  0.25  -0.59617  -0.59441  -0.59450  -0.59450
  0.50  -0.82465  -0.80544  -0.80667  -0.80667
  1.00  -0.77532  -0.63805  -0.64880  -0.64880
  1.50  -0.51114  -0.23447  -0.25854  -0.25854
  2.00  -0.24361   0.02334   0.00000   0.00000
  2.50  -0.10094   0.07601   0.06115   0.00000
  3.00  -0.04861   0.07395   0.06390   0.00000
  4.00  -0.01526   0.05247   0.04706   0.00000
Energy per electron by wavevector band, in eV
  kernel   0 to kF  kF to 2kF  above 2kF    total
  RPA      -0.6574   -0.4905   -0.1568   -1.3047
  ALDA     -0.6217   -0.2498    0.3592   -0.5123
  ALDAx    -0.6243   -0.2705    0.3175   -0.5773
  rALDA    -0.6243   -0.2705    0.0000   -0.8948
  RPA minus rALDA -0.0330 -0.2200 -0.1568 -0.4099
Integral of -2n/q^4 above 2kF = -0.0766 eV
Total correlation energy per electron, in eV
  r_s/angstrom    PW92      RPA     ALDA    ALDAx    rALDA
     0.5       -1.6623  -2.1841  -1.3024  -1.3254  -1.6398
     1.0       -1.2493  -1.7177  -0.8812  -0.9206  -1.2359
     2.0       -0.8935  -1.3047  -0.5123  -0.5773  -0.8948
     3.0       -0.7150  -1.0923  -0.3205  -0.4068  -0.7264
Error against PW92, in eV
  r_s/angstrom     RPA     ALDA    ALDAx    rALDA
     0.5       -0.5219   0.3598   0.3369   0.0225
     1.0       -0.4683   0.3681   0.3288   0.0134
     2.0       -0.4112   0.3812   0.3161  -0.0014
     3.0       -0.3773   0.3945   0.3082  -0.0114
OK
```
